# Photon energy and absorption in breaking a metal–carbon bond: verification in Python

```python
"""
Result under test: one photon can supply a dissociation energy D only if
    wavelength <= 2 pi c / D      (Hartree atomic units, D per molecule),
and this is not sufficient, because the photon must also be absorbed.
For a two-level absorber in a field F x cos(omega t) near resonance, with Omega
and |Delta| much smaller than omega + E2 - E1, the excited population is about
    P(t) = Omega^2/W^2 sin^2(W t/2),  W^2 = Omega^2 + Delta^2,
with Omega = F |x12| and Delta = omega - (E2 - E1).
The absorber is a model: one electron in a box of length L. It has no bond
to break; it tests only whether energetic light is absorbed.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

hartree_J = sc.physical_constants["Hartree energy"][0]
bohr_m = sc.physical_constants["Bohr radius"][0]
c_au = 1.0 / sc.fine_structure
kJmol_per_hartree = hartree_J * sc.N_A / 1000.0
nm_per_bohr = bohr_m * 1e9


def wavelength_nm(energy_hartree):
    return 2 * np.pi * c_au / energy_hartree * nm_per_bohr


# Threshold: atomic-unit formula against photon energies computed in SI units
D_molar = 250.0
D = D_molar / kJmol_per_hartree
limit_nm = wavelength_nm(D)
limit_SI_nm = sc.N_A * sc.h * sc.c / (D_molar * 1000.0) * 1e9
assert abs(limit_nm / limit_SI_nm - 1) < 1e-8
for trial_nm in np.arange(300.0, 701.0, 1.0):
    molar_photon_kJ = sc.N_A * sc.h * sc.c / (trial_nm * 1e-9) / 1000.0
    assert (molar_photon_kJ >= D_molar) == (trial_nm <= limit_nm)

internal_molar = 10.0
limit_warm_nm = wavelength_nm((D_molar - internal_molar) / kJmol_per_hartree)

# Model absorber: grid diagonalization against closed formulas
L = 12.0
points = 599
step = L / (points + 1)
x = -L / 2 + step * np.arange(1, points + 1)
levels = 6
E, vectors = eigh_tridiagonal(np.full(points, 1 / step**2),
                              np.full(points - 1, -0.5 / step**2),
                              select="i", select_range=(0, levels - 1))
X = vectors.T @ (x[:, None] * vectors)
X = 0.5 * (X + X.T)
n = np.arange(1, levels + 1)
E_formula = n**2 * np.pi**2 / (2 * L**2)
assert np.allclose(E, E_formula, rtol=2e-4)   # grid error grows as n^2
x12 = abs(X[0, 1])
x13 = abs(X[0, 2])
assert abs(x12 / (16 * L / (9 * np.pi**2)) - 1) < 1e-4
assert x13 < 1e-8

# Propagation in the full oscillating field by symmetric operator splitting
F = 0.0002
Omega = F * x12
dt = 0.5
steps = int(round(np.pi / Omega / dt))
times = dt * np.arange(1, steps + 1)
x_values, x_vectors = np.linalg.eigh(X)


def pulse(omega):
    """Populations of all levels after each time step, starting in level 1."""
    state = np.zeros(levels, complex)
    state[0] = 1.0
    half_phase = np.exp(-0.5j * (E - E[0]) * dt)
    history = np.empty((steps, levels))
    for k in range(steps):
        field = F * np.cos(omega * (k + 0.5) * dt)
        state = x_vectors.T @ (half_phase * state)
        state = x_vectors @ (np.exp(-1j * field * x_values * dt) * state)
        state = half_phase * state
        history[k] = np.abs(state)**2
    return history


def two_level_population(omega):
    detuning = omega - (E[1] - E[0])
    W = np.hypot(Omega, detuning)
    return (Omega / W)**2 * np.sin(W * times / 2)**2


omega_allowed = E[1] - E[0]
off_nm = 400.0
omega_off = 2 * np.pi * c_au * nm_per_bohr / off_nm
omega_forbidden = E[2] - E[0]
frequencies = [omega_allowed, omega_off, omega_forbidden]
assert min(frequencies) > D       # every photon is energetic enough

runs = [pulse(w) for w in frequencies]
for run in runs:
    assert np.max(np.abs(run.sum(axis=1) - 1)) < 1e-9
max_excited = [np.max(1 - run[:, 0]) for run in runs]
max_energy = [np.max(run @ (E - E[0])) for run in runs]

# Resonant case: formula must hold through the whole pulse
assert np.max(np.abs(runs[0][:, 1] - two_level_population(omega_allowed))) < 0.01
assert abs(max_energy[0] / omega_allowed - 1) < 0.01
# Off resonance the dropped fast term changes the amplitude by up to about
# Delta/(omega + E2 - E1) = 5 percent, hence the population by about 10 percent
detuning_off = omega_off - omega_allowed
P_off_formula = Omega**2 / (Omega**2 + detuning_off**2)
deviation = np.abs(runs[1][:, 1] - two_level_population(omega_off))
assert np.max(deviation) < 0.15 * P_off_formula
assert max_energy[1] < 0.01 * omega_off
# Resonant in energy, but with vanishing matrix element
assert max_excited[2] < 1e-4
assert max_energy[2] < 1e-4 * omega_forbidden

print("THRESHOLD")
print(f"Dissociation energy, given: {D_molar:.0f} kJ/mol")
print(f"One hartree per molecule: {kJmol_per_hartree:.2f} kJ/mol")
print(f"Dissociation energy per molecule: {D:.6f} hartree")
print(f"Speed of light: {c_au:.3f} atomic units")
print(f"Limiting wavelength: {2 * np.pi * c_au / D:.1f} bohr")
print(f"Bohr radius: {nm_per_bohr:.8f} nm")
print(f"Limiting wavelength: {limit_nm:.2f} nm")
print(f"Same from SI constants: {limit_SI_nm:.2f} nm")
print(f"Internal energy in warm case: {internal_molar:.0f} kJ/mol")
print(f"Limiting wavelength in warm case: {limit_warm_nm:.1f} nm")
print("MODEL ABSORBER")
print(f"Box length: {L:.0f} bohr")
print(f"Field amplitude: {F:.4f} atomic units")
for i in range(3):
    print(f"Energy of level {i + 1}: {E[i]:.5f} hartree")
print(f"Matrix element |x12|: {x12:.4f} bohr")
print(f"Matrix element |x13|: {x13:.4f} bohr")
print(f"Omega for 1-2: {Omega:.4e} hartree")
print(f"Pulse duration: {steps * dt:.1f} atomic units of time")
print(f"Detuning of 400 nm light from 1-2: {detuning_off:.5f} hartree")
print(f"Formula, largest P2 at 400 nm: {P_off_formula:.2e}")
names = ["allowed resonance", "between levels", "forbidden resonance"]
for name, w, p, gain in zip(names, frequencies, max_excited, max_energy):
    print(f"PULSE: {name}")
    print(f"  wavelength: {wavelength_nm(w):.1f} nm")
    print(f"  photon energy: {w:.5f} hartree")
    print(f"  photon energy: {w * kJmol_per_hartree:.1f} kJ/mol")
    print(f"  largest excited population: {p:.3e}")
    print(f"  largest mean energy gain: {gain:.3e} hartree")
print("all tests passed")
```

It prints:

```
THRESHOLD
Dissociation energy, given: 250 kJ/mol
One hartree per molecule: 2625.50 kJ/mol
Dissociation energy per molecule: 0.095220 hartree
Speed of light: 137.036 atomic units
Limiting wavelength: 9042.5 bohr
Bohr radius: 0.05291772 nm
Limiting wavelength: 478.51 nm
Same from SI constants: 478.51 nm
Internal energy in warm case: 10 kJ/mol
Limiting wavelength in warm case: 498.4 nm
MODEL ABSORBER
Box length: 12 bohr
Field amplitude: 0.0002 atomic units
Energy of level 1: 0.03427 hartree
Energy of level 2: 0.13708 hartree
Energy of level 3: 0.30842 hartree
Matrix element |x12|: 2.1615 bohr
Matrix element |x13|: 0.0000 bohr
Omega for 1-2: 4.3230e-04 hartree
Pulse duration: 7267.0 atomic units of time
Detuning of 400 nm light from 1-2: 0.01110 hartree
Formula, largest P2 at 400 nm: 1.51e-03
PULSE: allowed resonance
  wavelength: 443.2 nm
  photon energy: 0.10281 hartree
  photon energy: 269.9 kJ/mol
  largest excited population: 1.000e+00
  largest mean energy gain: 1.028e-01 hartree
PULSE: between levels
  wavelength: 400.0 nm
  photon energy: 0.11391 hartree
  photon energy: 299.1 kJ/mol
  largest excited population: 1.513e-03
  largest mean energy gain: 1.555e-04 hartree
PULSE: forbidden resonance
  wavelength: 166.2 nm
  photon energy: 0.27415 hartree
  photon energy: 719.8 kJ/mol
  largest excited population: 6.342e-06
  largest mean energy gain: 6.586e-07 hartree
all tests passed
```
